# Impingement of Growing Crystals: Random Nuclei Versus a Square Array

**Q:** I am modelling an amorphous oxide film that crystallizes from seeds on a square grid. All the seeds start together, and each grows as a disc. I add up the disc areas per unit film area, call the sum $x$, and correct for collisions with Avrami's formula, $X=1-e^{-x}$. Crystals must stop where they meet, so this correction should apply to any arrangement of seeds.

**A:** Take your grid with pitch $a$ and let the discs reach a radius $r=0.4a$. How much area have they lost to collisions?

**Q:** Neighbouring centres are $a$ apart and two radii add to $0.8a$. They have not touched, so nothing is lost.

**A:** Then the covered fraction is the sum of the areas. Each cell of area $a^2$ holds one disc, so

$$X=x=\frac{\pi r^2}{a^2}=\pi(0.4)^2=0.503 .$$

Your formula gives $1-e^{-0.503}=0.395$. It has subtracted overlaps that do not exist.

**Q:** Perhaps the formula is an approximation that fails before contact for every film.

**A:** For nuclei placed independently and uniformly on a very large film, it is exact for the mean coverage at every radius. The assumption to examine is the placement. Let $n$ nuclei be dropped independently and uniformly on a film of area $S$, with density $N=n/S$. All start at $t=0$ and share the radius $r(t)$. Ignore the film's edges. A chosen point is still amorphous if no nucleus lies within $r$ of it. One nucleus misses that circle with probability $1-\pi r^2/S$. Independence lets us multiply:

$$1-X=\left(1-\frac{\pi r^2}{S}\right)^{n}=\left(1-\frac{N\pi r^2}{n}\right)^{n}\longrightarrow e^{-N\pi r^2}\qquad(n\to\infty,\ N\text{ fixed}).$$

With $x=N\pi r^2$, called the extended coverage because it counts overlaps repeatedly, this is $X=1-e^{-x}$. On a grid the multiplication is not allowed: once you know where one seed is, you know where the others are.

**Q:** I learned it differently. New growth is wasted if it falls on crystal, and a fraction $1-X$ of the film is still amorphous. Hence $dX=(1-X)\,dx$, with no mention of randomness.

**A:** The randomness is in the factor $1-X$. Growth happens at the rims of the discs, not at points scattered over the film. Let $E$ be the fraction of the total disc perimeter that faces amorphous material. When the radius increases by $dr$, each exposed piece of rim sweeps a strip of width $dr$. The total perimeter per unit area is $2\pi rN$, so

$$dX=E\,(2\pi rN)\,dr=E\,dx,$$

because $dx=d(N\pi r^2)=2\pi rN\,dr$. This holds for any arrangement of equal discs. Your equation needs the further statement $E=1-X$.

For random nuclei that statement is true. Pick a nucleus and a point on its rim. The point is exposed if no other nucleus lies within $r$ of it. The others are independent of the one picked, so the probability is again $e^{-x}$, which equals $1-X$. In a simulation of 25 random films, each with 10,000 nuclei on average and $N=1/a^2$, the exposed fraction at $r=a/2$ was 0.456, and the amorphous fraction was also 0.456.

On the grid before contact, every rim is fully exposed, so $E=1$. At the moment of contact $1-X=1-\pi/4=0.215$. The film is mostly crystal, yet no growth has been wasted.

**Q:** So the grid is ahead of the random film from the start?

**A:** Yes, at equal density and equal radius. Compare the growth rates before contact. The grid has $dX/dx=1$ and the random film has $dX/dx=e^{-x}$. Both start from zero, so

$$X_{\rm grid}-X_{\rm random}=\int_0^x\left(1-e^{-s}\right)ds>0\qquad(0<x\le\pi/4).$$

For small $x$ the integrand is close to $s$, so the lead begins as $x^2/2$. Sparse discs therefore hide the distinction: at $x=0.0314$ the two coverages are 0.0314 and 0.0309.

**Q:** After contact there are real collisions. Does Avrami's correction take over then?

**A:** No. The geometry gives the coverage directly. Draw a square cell of side $a$ around each seed. Every point in the cell is at least as close to its own seed as to any other, so the covered part of the cell is the part of its own disc that lies inside it. For $r>a/2$ the disc protrudes through each of the four sides. Let $\theta$ be the half-angle of one protruding segment, seen from the seed:

$$\cos\theta=\frac{a/2}{r}.$$

The segment is a sector of angle $2\theta$, with area $r^2\theta$, minus a triangle. The triangle has height $a/2$ and half-base $\sqrt{r^2-a^2/4}$, so its area is $(a/2)\sqrt{r^2-a^2/4}$. Subtracting four segments gives

$$X=\frac{1}{a^2}\left[\pi r^2-4r^2\theta+2a\sqrt{r^2-\frac{a^2}{4}}\right],\qquad \frac a2\le r\le\frac{a}{\sqrt2}.$$

The upper limit is where $\theta=\pi/4$. Neighbouring segments then meet at the corners of the cell, the disc reaches those corners, and $X=1$.

The exposed perimeter follows from the same picture. Four arcs of angle $2\theta$ are buried, out of $2\pi$:

$$E=1-\frac{8\theta}{2\pi}=1-\frac{4\theta}{\pi}.$$

Differentiating the area confirms it. From $\cos\theta=a/2r$ we get $d\theta/dr=a/\left(2r\sqrt{r^2-a^2/4}\right)$. The derivative of one segment's area is then

$$2r\theta+\frac{ar}{2\sqrt{r^2-a^2/4}}-\frac{ar}{2\sqrt{r^2-a^2/4}}=2r\theta .$$

Hence $dX/dr=(2\pi r-8r\theta)/a^2$, and division by $dx/dr=2\pi r/a^2$ returns $1-4\theta/\pi$. At $r=0.6a$ this is 0.254, while $1-X$ is 0.049. Avrami's factor is still wrong for the grid, by about a factor of five.

**Q:** Since $E$ falls after contact, could the random film catch up?

**A:** It gains some ground but never draws level. At contact, $x=\pi/4$ and the grid has $X=0.785$. The random film does not reach that value until

$$x=-\ln(1-\pi/4)=1.539 .$$

Up to there the grid is ahead, because its coverage never decreases. For the rest, note that $E=dX/dx$ falls as $x$ grows, so the grid's curve is concave and lies on or above the straight line from $(\pi/4,\,\pi/4)$ to $(\pi/2,\,1)$. At $x=1.539$ that line is already at 0.99. The random film has only 0.792 at $x=\pi/2$, where the grid is complete. Beyond that the grid stays at 1, and the random mean, $1-e^{-x}$, stays below 1 at every finite radius.

**Q:** Then is the exponential at least a safe lower estimate for any arrangement?

**A:** No, clustering can put the coverage below it. The general bound is on the other side: a union of discs cannot have more area than the discs added separately, so $X\le x$. The grid attains this bound until contact.

For the opposite case, place nuclei in pairs of spacing $s$, with the pairs themselves placed and oriented at random. The total density is still $N$, so there are $N/2$ pairs per unit area. If the two discs of a pair together cover an area $A_2$, a point is missed by all pairs with probability $e^{-NA_2/2}$, by the earlier argument with pairs in place of nuclei. For $s<2r$, the two areas minus their common lens give

$$A_2=2\pi r^2-\left[2r^2\arccos\frac{s}{2r}-\frac s2\sqrt{4r^2-s^2}\right].$$

Take $N=1\ \mu\mathrm{m}^{-2}$, $r=500$ nm and $s=200$ nm. Then $A_2=1.571-0.587=0.984\ \mu\mathrm{m}^2$, and $X=1-e^{-0.492}=0.389$. A simulation of 20 such films, with 10,000 nuclei each on average, gave 0.390. Independent nuclei would give 0.544 and the grid 0.785, all at the same density and radius. As $s\to0$ each pair acts as one nucleus and $X\to1-e^{-x/2}$. For $s\ge2r$ the lens vanishes and the random result returns.

**Q:** Put my film into numbers. It is amorphous Ga2O3, 50 nm thick, with seeds every 1000 nm.

**A:** Let the growth speed be $v=1$ nm/s at 900 K, a round choice, so that $r=vt$. The density is $N=1\ \mu\mathrm{m}^{-2}$. At 500 s the radius is 500 nm and the extended coverage is $\pi(500/1000)^2=0.785$.

| Time (s) | $x$ | Grid $X$ | Random $X$ |
|---:|---:|---:|---:|
| 300 | 0.283 | 0.283 | 0.246 |
| 400 | 0.503 | 0.503 | 0.395 |
| 500 | 0.785 | 0.785 | 0.544 |
| 600 | 1.131 | 0.951 | 0.677 |

The grid is half covered when $\pi r^2/a^2=1/2$, at 399 s. The random film needs $x=\ln2$, which takes until 470 s. The grid finishes at $a/(\sqrt2\,v)=707$ s; the random film is 99% covered only at 1211 s.

The lead is 0.241 at contact and still growing, because the grid's exposed fraction is then 1 against 0.456. It peaks where the two exposed fractions are equal, at 571 s, with a value of 0.278.

**Q:** If I had measured the grid film and made an Avrami plot, would the error be obvious?

**A:** Not necessarily. The full plot is curved, but over a limited range of coverage it could pass for a different growth mechanism. The plot's local slope is

$$n=\frac{d\ln[-\ln(1-X)]}{d\ln t}.$$

For random nuclei $-\ln(1-X)=x\propto t^2$, so $n=2$. For the grid before contact, $X=x$ and $dx/d\ln t=2x$. The chain rule gives

$$n=\frac{1}{-\ln(1-x)}\,\frac{1}{1-x}\,\frac{dx}{d\ln t}=\frac{2x}{(1-x)[-\ln(1-x)]}.$$

This is 2.03 at 100 s, 2.37 at 300 s, 2.89 at 400 s and 4.76 as contact is approached at 500 s. The growth is two-dimensional and no new nuclei appear at any stage.

A slope near 3 is especially misleading. Nuclei that appear at random at a constant rate $J$ per area and time, and grow as discs, have

$$x=\int_0^t J\pi v^2(t-\tau)^2\,d\tau=\frac{\pi Jv^2t^3}{3},$$

which gives $n=3$. The grid passes close to that value around 400 s without any such nucleation. The density is misread too. Solving $X=1-e^{-N\pi r^2}$ for $N$ at contact gives $1.539/0.785=1.96$ times the true density.

**Q:** A real film will also nucleate between my seeds. Does that bring the exponential back?

**A:** For those stray nuclei, yes, because they are random. A point stays amorphous if the grid has missed it and every stray has missed it. These are independent, so

$$1-X=(1-X_{\rm grid})\,e^{-\pi Jv^2t^3/3}.$$

The integral also counts fictitious strays born inside existing crystal. They do no harm: the front that has already passed such a birthplace, moving at the same speed, reaches every further point no later than the fictitious disc would. This needs the same speed in every direction; for anisotropic crystals of differing orientation a fictitious nucleus can outrun the front, and the formula is then only approximate. In 30 simulated films where those births were removed, with an exponent of 0.3 at contact, the coverage was 0.840; the formula gives 0.841.

For your film, choose $J=10^{-4}\ \mu\mathrm{m}^{-2}\,\mathrm{s}^{-1}$. At 500 s the exponent is $\pi(10^{-4})(10^{-3})^2(500)^3/3=0.013$, with lengths in micrometres, and $X$ rises from 0.785 to 0.788.

**Q:** How far can I trust the other idealizations for Ga2O3?

**A:** The numbers above are model values, not measurements. The growth speed depends on the film and its temperature, so yours must be measured. The following estimates each change one thing and hold the rest fixed, at 500 s unless stated.

- **Crystal shape.** The stable form of Ga2O3 is monoclinic, so equal in-plane growth speeds are not guaranteed. If the crystals are ellipses of the same area with axis ratio 1.2, all with long axes along one grid direction, they touch early and $X$ falls to 0.7615. The ratio 1.2 is a chosen value, and the loss grows quickly with it: with the same alignment, $X$ is 0.643 at ratio 2, and near ratio 3 it drops to 0.544, the value for random nuclei.
- **Thickness.** Domes growing from the lower interface have a smaller radius higher up. Averaging $\pi(r^2-z^2)/a^2$ over the thickness $h$ gives $\pi(r^2-h^2/3)/a^2=0.783$.
- **Missing seeds.** With 2% of them absent, $X=0.98\times0.7854=0.770$.
- **Densification.** If the crystal is 0.9 times as thick as the amorphous film and the lateral size is fixed, an area fraction of 0.785 is a crystal volume fraction of 0.767. A measurement sensitive to volume must be converted before comparison.
- **Placement and timing.** Seeds up to 20 nm out of place and starts up to 30 s early or late cannot cause contact while $2(r+30)\le1000-40$, with lengths in nm. That guarantees no overlap up to a mean radius of 450 nm.
- **Temperature.** With an assumed growth barrier of 2 eV, a film 5 K hotter grows 1.15 times as fast, and contact comes at 434 s. This changes the clock but leaves $X$ as a function of $r$ unchanged.

Take the ellipses at axis ratio 1.2. The temperature error can then shift the coverage at a fixed time by more than the other items, but in the absence of strays it drops out when films are compared at equal radius. Of the other changes in area coverage, the largest is then 0.024, for the ellipses, about a tenth of the 0.241 lead over random nuclei. At the sizes chosen here, the assumption that matters most is the array itself. That ranking holds only for mild anisotropy: crystals about three times as long as they are wide, aligned with a grid direction, would erase the lead at 500 s, so the crystal shape must be checked in images. In an unseeded film there is no reason to expect a grid, and the positions of the nuclei have to be examined before any formula is chosen.

**Q:** So for my seeded film I should use $X=\pi r^2/a^2$ until the discs touch, then the formula with the four segments. I keep the exponential for nuclei whose positions are independent, including the strays.

**A:** Yes, provided the seeds start together and grow as equal discs. If you have images of the film, measure the exposed perimeter fraction as well as the coverage. For equal discs that started together, a clear difference between $E$ and $1-X$ means that the step $dX=(1-X)\,dx$ is not valid. If nuclei kept appearing during growth, this comparison is not a fair test: the fictitious nuclei counted in $x$ are missing from the image, so for random nucleation, averaged over a large film, the visible $E$ exceeds $1-X$ even though the step is exact. In a small image, scatter can hide or reverse this difference. The numerical output below gives the remaining times and cases.

## Computed results

```
INPUTS (round chosen values)
pitch 1000 nm, film thickness 50 nm
growth speed 1.0 nm/s at 900 K
nucleus density 1.00 per um^2
COVERAGE: time s, radius nm, extended x, array X, random X
 100    100   0.0314   0.0314   0.0309
 200    200   0.1257   0.1257   0.1181
 300    300   0.2827   0.2827   0.2463
 400    400   0.5027   0.5027   0.3951
 500    500   0.7854   0.7854   0.5441
 600    600   1.1310   0.9509   0.6773
 700    700   1.5394   0.9998   0.7855
contact time 500 s
array X minus random X at contact 0.2413
array complete at 707.1 s, random X then 0.7921
half covered: array 398.9 s, random 469.7 s
random film 99% covered at 1211 s
largest excess 0.2775 at 570.7 s
EXPOSED PERIMETER FRACTION E
at 500 nm: array 1.0000, array 1-X 0.2146
at 500 nm: random simulated E 0.456, simulated 1-X 0.456
at 600 nm: array E 0.2543, array 1-X 0.0491
PAIRED NUCLEI, same total density, radius 500 nm
pair spacing 200 nm: X formula 0.3886, simulated 0.390
AVRAMI ANALYSIS APPLIED TO THE ARRAY
local exponent at 100 s: 2.032
local exponent at 300 s: 2.372
local exponent at 400 s: 2.894
local exponent at 500 s: 4.756
inferred/true nucleus density at contact 1.959
NEGLECTED EFFECTS at 500 s (ideal array X 0.7854)
dome-shaped growth: volume fraction 0.7828
stray nuclei 1e-04 per um^2 s: exponent 0.0131, X 0.7882
stray test, exponent 0.3: formula 0.8410, simulated 0.840
aligned ellipses, axis ratio 1.2: X 0.7615
seeds off by up to 20 nm, starts by up to 30 s: no contact below mean radius 450 nm
2% seeds missing: X 0.7697
crystal/amorphous thickness 0.90: crystal volume fraction 0.7671
5 K hotter, barrier 2.0 eV: speed x 1.153, contact at 434 s
```
